# Single-band optical sum rule and kinetic-energy-driven pairing

The area under the optical conductivity of one band with nearest-neighbour hopping is proportional to minus the kinetic energy of that band. The change of this area on condensation shows whether condensation raises or lowers the kinetic energy.

## Premises and conventions

SI units are used, the electron charge is $-e$, and $\tau$ denotes time.

1. **Band.** Electrons occupy one band of a stack of uncoupled square lattices with lattice constant $a$, plane spacing $d$, $N$ sites in all, periodic boundaries and volume $V=Na^2d$. The Hamiltonian is $H=K+H_{\rm int}$, with kinetic energy $K=\sum_{\mathbf k s}\varepsilon_{\mathbf k}c^\dagger_{\mathbf k s}c_{\mathbf k s}$ and spin index $s$. The occupations are $n_{\mathbf k s}=\langle c^\dagger_{\mathbf k s}c_{\mathbf k s}\rangle$. For nearest-neighbour hopping, $\varepsilon_{\mathbf k}=-2t(\cos k_xa+\cos k_ya)$ with $t>0$, and $K=K_x+K_y$ splits by bond direction.
2. **Coupling.** A uniform vector potential $A$ along $x$ replaces $k_x$ by $k_x+eA/\hbar$ (Peierls substitution). A hop by $+a$ along $x$ thus acquires the factor $e^{-i\phi}$, with $\phi=eaA/\hbar$. The interaction is built from site densities and spins and does not depend on $A$.
3. **Response.** The system starts in a stationary, current-free mixture of eigenstates $|l\rangle$ with energies $E_l$ and probabilities $p_l$, and responds linearly. The real part of the conductivity along $x$ is $\sigma_1(\omega)$. A delta function at $\omega=0$ counts with half its weight in an integral that starts at zero.
4. **States compared.** The superconducting state (sc) and the normal state (n) have the same number $n$ of electrons per site and are symmetric under $x\leftrightarrow y$. For any quantity, $\Delta X=X_{\rm sc}-X_{\rm n}$. In results C to E the superconducting state is taken at zero temperature in mean-field theory, with pairs of zero momentum.

Condensation is called *kinetic-energy-driven* when $\Delta\langle K\rangle<0$.

## Statement

**A. Sum rule.** The total weight of the band is

$$W\equiv\int_0^\infty\sigma_1\,d\omega=\frac{\pi e^2}{2\hbar^2V}\sum_{\mathbf k s}n_{\mathbf k s}\frac{\partial^2\varepsilon_{\mathbf k}}{\partial k_x^2}.\tag{1}$$

For nearest-neighbour hopping,

$$W=\frac{\pi e^2a^2}{2\hbar^2V}\langle-K_x\rangle=C\kappa,\qquad C=\frac{\pi e^2}{2\hbar^2d},\qquad\kappa=\frac{\langle-K_x\rangle}{N}.\tag{2}$$

**B. Zero-frequency weight.** The weight $W_0$ of the zero-frequency delta function of the superconducting state is

$$W_0=M+\Delta W,\qquad M\equiv W_{\rm n}-\int_{0^+}^\infty\sigma_1^{\rm sc}\,d\omega.\tag{3}$$

The missing area $M$ is the whole normal-state area, including any part at zero frequency, less the finite-frequency area of the superconductor. At zero temperature $W_0$ is called the superfluid weight.

**C. BCS pairing.** For nearest-neighbour hopping and a normal state that is the zero-temperature Fermi sea, $\Delta W<0$, whatever interaction of premise 2 causes the pairing.

**D. Bound pairs.** Let an on-site attraction $U\gg t$ bind the electrons into pairs that in the normal state are incoherent and occupy the sites independently. With nearest-neighbour hopping, $J=4t^2/U$ and $\nu=n/2$ between 0 and 1, the result to order $t^2/U$ is

$$\Delta W=2CJ\nu(1-\nu)=\tfrac12W_0>0,\tag{4}$$

and condensation is kinetic-energy-driven.

**E. Pair hopping.** A pair-hopping term in $H$ lies outside premise 2 and adds a term to (1). If it is the sole hopping term and the states are those of result D, then $\Delta W=W_0>0$.

## Proof of the sum rule

Expanding the Peierls substitution to second order gives

$$H(A)=H-A\hat I+\tfrac12A^2\hat\Lambda,$$

$$\hat I=-\frac e\hbar\sum_{\mathbf k s}\frac{\partial\varepsilon_{\mathbf k}}{\partial k_x}c^\dagger_{\mathbf k s}c_{\mathbf k s},\qquad\hat\Lambda=\frac{e^2}{\hbar^2}\sum_{\mathbf k s}\frac{\partial^2\varepsilon_{\mathbf k}}{\partial k_x^2}c^\dagger_{\mathbf k s}c_{\mathbf k s}.$$

The current density is $j=-V^{-1}\langle\partial H/\partial A\rangle=(\langle\hat I\rangle-A\langle\hat\Lambda\rangle)/V$.

Apply an electric pulse $\mathcal E_0\delta(\tau)$. The field equals $-dA/d\tau$, so $A$ steps from zero to $-\mathcal E_0$. First-order perturbation theory in $-A\hat I$ (the Kubo formula) gives, for $\tau>0$,

$$\langle\hat I\rangle_\tau=\frac{iA}{\hbar}\int_0^\tau\langle[\hat I(\tau),\hat I(\tau')]\rangle\,d\tau'.$$

Insert eigenstates, with $\hbar\omega_{ml}=E_m-E_l$ and $I_{ml}=\langle m|\hat I|l\rangle$. The commutator average becomes $-2i\sum_{lm}p_l|I_{ml}|^2\sin\omega_{ml}(\tau-\tau')$, in which terms of equal energy vanish. Integrating over $\tau'$ and combining the terms $(l,m)$ and $(m,l)$ gives

$$\langle\hat I\rangle_\tau=A\sum_{E_m>E_l}f_{ml}\,(1-\cos\omega_{ml}\tau),\qquad f_{ml}=\frac{2(p_l-p_m)|I_{ml}|^2}{\hbar\omega_{ml}}.$$

The current per unit pulse strength is therefore

$$G(\tau)=\frac{j}{\mathcal E_0}=D+\frac1V\sum_{E_m>E_l}f_{ml}\cos\omega_{ml}\tau,\qquad D=\frac1V\Big(\langle\hat\Lambda\rangle-\sum_{E_m>E_l}f_{ml}\Big).\tag{5}$$

The conductivity is $\int_0^\infty G(\tau)e^{i\omega\tau-\eta\tau}d\tau$ with $\eta\to0^+$. The real part of this transform turns a constant into $\pi\delta(\omega)$, and $\cos\omega'\tau$ into $\frac\pi2[\delta(\omega-\omega')+\delta(\omega+\omega')]$. For $\omega\ge0$,

$$\sigma_1(\omega)=\pi D\,\delta(\omega)+\frac{\pi}{2V}\sum_{E_m>E_l}f_{ml}\,\delta(\omega-\omega_{ml}).\tag{6}$$

On integration the first term contributes $\pi D/2$. The sums over $f_{ml}$ then cancel, leaving

$$W=\frac{\pi}{2V}\langle\hat\Lambda\rangle.\tag{7}$$

Inserting $\hat\Lambda$ proves (1). For nearest-neighbour hopping, $\partial^2\varepsilon_{\mathbf k}/\partial k_x^2=2ta^2\cos k_xa$, which is $-a^2$ times the $x$ part of the dispersion. Hence $\hat\Lambda=-(ea/\hbar)^2K_x$, which proves (2).

## Proof of the weight balance

The constant term of (5) is a persistent current $j=-DA$. By (6), the superconducting state has

$$W_0=\frac\pi2D,\qquad W_{\rm sc}=W_0+\int_{0^+}^\infty\sigma_1^{\rm sc}\,d\omega.\tag{8}$$

For the superconducting state at zero temperature, the penetration depth $\lambda$ is defined by $D=1/(\mu_0\lambda^2)$, so that $W_0=\pi/(2\mu_0\lambda^2)$.

Subtracting $W_{\rm n}$ from the second equation of (8) and solving for $W_0$ proves (3). The Ferrell–Glover–Tinkham relation $W_0=M$ is thus equivalent to $\Delta W=0$. For nearest-neighbour hopping, premise 4 gives $\langle K_x\rangle=\langle K\rangle/2$, so

$$W_0-M=\Delta W=-\frac{C}{2N}\,\Delta\langle K\rangle.\tag{9}$$

The weight $W_0$ can also be found from an energy. For a nondegenerate ground state, second-order perturbation theory gives the shift $\frac12A^2\langle\hat\Lambda\rangle-A^2\sum_{m\ne0}|I_{m0}|^2/(E_m-E_0)$. Comparison with (5) yields

$$D=\frac1V\frac{\partial^2E_0}{\partial A^2}\bigg|_{A=0}.\tag{10}$$

In mean-field theory $E_0$ is the energy of the trial state.

## BCS pairing lowers the sum

The Fermi sea has occupations $n^0_{\mathbf k s}=1$ below the Fermi energy $\varepsilon_F$ and $0$ above it. Both states have the same electron number, so $\sum_{\mathbf k s}(n_{\mathbf k s}-n^0_{\mathbf k s})=0$, and $\varepsilon_F$ may be subtracted from every band energy:

$$\Delta\langle K\rangle=\sum_{\mathbf k s}(\varepsilon_{\mathbf k}-\varepsilon_F)(n_{\mathbf k s}-n^0_{\mathbf k s})=\sum_{\mathbf k s}|\varepsilon_{\mathbf k}-\varepsilon_F|\,|n_{\mathbf k s}-n^0_{\mathbf k s}|.\tag{11}$$

The second equality follows from $0\le n_{\mathbf k s}\le1$: occupations cannot rise below $\varepsilon_F$ and cannot fall above it. The BCS state with chemical potential $\mu$ and gap function $\Delta_{\mathbf k}$ has

$$n_{\mathbf k s}=\frac12\left(1-\frac{\varepsilon_{\mathbf k}-\mu}{\sqrt{(\varepsilon_{\mathbf k}-\mu)^2+|\Delta_{\mathbf k}|^2}}\right).\tag{12}$$

This lies strictly between 0 and 1 wherever the gap is nonzero, so (11) is positive. Equation (9) then gives $\Delta W<0$, which proves C. The argument did not use the form of $H_{\rm int}$, so it covers pairing by spin exchange out of a Fermi sea.

In a field, the energy of the BCS state is $\sum_{\mathbf k s}n_{\mathbf k s}\varepsilon(k_x+eA/\hbar,k_y)+\langle H_{\rm int}\rangle$. The term linear in $A$ vanishes for every occupation that is even in $\mathbf k$. The optimal occupations therefore shift at order $A^2$, and because the energy is stationary this shift affects it at order $A^4$. Equation (10) gives $D=\langle\hat\Lambda\rangle/V$, so $W_0=W_{\rm sc}$ and $M=W_{\rm n}>W_0$.

## Condensation of bound pairs raises the sum

Take $H_{\rm int}=-U\sum_i\hat n_{i\uparrow}\hat n_{i\downarrow}$, where $\hat n_{is}$ counts electrons of spin $s$ on site $i$. At $t=0$ the lowest states have each site empty or doubly occupied. Define the pair operator $b_i^\dagger=c^\dagger_{i\uparrow}c^\dagger_{i\downarrow}$ and the pair number $m_i=b_i^\dagger b_i$.

Acting on such a paired state $|\psi_0\rangle$, the operator $K$ breaks one pair at an energy cost $U$. To first order the state becomes $(1-K/U)|\psi_0\rangle$, and the second-order effective Hamiltonian among paired states is $H_{\rm eff}=-K^2/U$.

To restore a paired state, the second hop must use the same bond as the first. Either the first electron returns or its partner follows. Each process has two spin orderings and hence the amplitude $-2t^2/U=-J/2$:

$$H_{\rm eff}=-\frac J2\sum_{\langle ij\rangle}\Big[e^{-2i\phi_{ij}}b_j^\dagger b_i+e^{2i\phi_{ij}}b_i^\dagger b_j+m_i(1-m_j)+m_j(1-m_i)\Big].\tag{13}$$

Each bond is counted once, with $j$ the neighbour of $i$ in the positive direction. The phase $\phi_{ij}$ equals $\phi$ on $x$ bonds and zero on $y$ bonds.

Let $H_{{\rm eff},x}$ be the $x$-bond part of (13), and let $\langle\cdots\rangle_0$ denote an average in the paired state. Since $K_xK_y$ has no matrix elements between paired states, the perturbed state has

$$\langle K_x\rangle=-\frac2U\langle K_x^2\rangle_0=2\langle H_{{\rm eff},x}\rangle_0.\tag{14}$$

Its mean number of broken pairs is $\langle K^2\rangle_0/U^2$. The interaction energy therefore lies above its $t=0$ value by $\langle K^2\rangle_0/U=-\langle H_{\rm eff}\rangle_0$.

**Normal state.** Each site independently holds a pair with probability $\nu$, with no phase coherence. This is the grand canonical state of $H_{\rm eff}$ in the limit $k_BT/J\to\infty$. Here $\langle b_j^\dagger b_i\rangle_0=0$ and $\langle m_i(1-m_j)\rangle_0=\nu(1-\nu)$, so each bond has the energy $-J\nu(1-\nu)$.

**Condensed state.** The mean-field state is $\prod_i(\sqrt{1-\nu}+\sqrt\nu\,b_i^\dagger)|0\rangle$. It has the same density correlations, but $\langle b_j^\dagger b_i\rangle_0=\nu(1-\nu)$. An $x$ bond has the energy

$$E_{\rm bond}(\phi)=-J\nu(1-\nu)(1+\cos2\phi).\tag{15}$$

At $\phi=0$, equation (14) gives

$$\kappa_{\rm n}=2J\nu(1-\nu),\qquad\kappa_{\rm sc}=4J\nu(1-\nu).\tag{16}$$

Applying (10) to the $N$ bonds along $x$ gives $W_0=C\,E_{\rm bond}''(0)=4CJ\nu(1-\nu)$. Together with (2) and (16), this proves (4). The remaining half of $W_0$ is the missing area, $M=W_{\rm n}$.

With two bonds per site, the total energy falls on condensation by $E_c=2J\nu(1-\nu)$ per site. By (14) and the interaction energy found above,

$$\Delta\langle K\rangle=-2NE_c,\qquad\Delta\langle H_{\rm int}\rangle=+NE_c.\tag{17}$$

The kinetic energy thus supplies the gain and also pays for a rise in interaction energy, which completes the proof of D.

## Explicit pair hopping

Add to $H$ the term $H_p=-t_p\sum_{\langle ij\rangle}(b_j^\dagger b_i+b_i^\dagger b_j)$ with $t_p>0$. It transfers charge $2e$, so its $x$-bond part $H_{p,x}$ acquires the phases $e^{\mp2i\phi}$. Two derivatives with respect to $A$ add $-4(ea/\hbar)^2H_{p,x}$ to $\hat\Lambda$. The proof of (7) holds for any $\hat I$ and $\hat\Lambda$, so

$$W=C\left(\kappa+\frac{4\langle-H_{p,x}\rangle}{N}\right).\tag{18}$$

The sum rises on condensation when the gain in the second term exceeds any loss in $\kappa$.

For $t=0$ and the two states of the preceding section, an $x$ bond has zero pair-hopping energy in the normal state and $-2t_p\nu(1-\nu)\cos2\phi$ in the condensate. Equations (18) and (10) give $W_{\rm n}=0$ and $W_{\rm sc}=W_0=8Ct_p\nu(1-\nu)$. Hence $M=0$ and $\Delta W=W_0$, which proves E.

## Numerical illustration: overdoped and underdoped planes

Two model systems stand for the in-plane response of overdoped and underdoped Bi₂Sr₂CaCu₂O₈₊ₓ. This assignment and all parameters are assumed, so the results belong to the models and not to the compound. Both have nearest-neighbour hopping $t$ = 250 meV, mean plane spacing $d$ = 0.75 nm and no explicit pair hopping. The lattice constant cancels in (2).

**Overdoped model.** A Fermi sea condenses into a BCS state with an assumed momentum-independent gap $\Delta_0$ = 25 meV and an assumed $\mu$ = −100 meV. The square-lattice density of states per site and spin is

$$\rho(\varepsilon)=\frac{1}{2\pi^2t}\,\mathsf K\!\left(1-\frac{\varepsilon^2}{16t^2}\right),\qquad|\varepsilon|<4t,$$

where $\mathsf K(z)=\int_0^{\pi/2}(1-z\sin^2\theta)^{-1/2}d\theta$. With $n(\varepsilon)$ the occupation (12),

$$n=2\int_{-4t}^{4t}\rho\,n(\varepsilon)\,d\varepsilon,\qquad\kappa_{\rm sc}=-\int_{-4t}^{4t}\rho\,\varepsilon\,n(\varepsilon)\,d\varepsilon,\qquad\kappa_{\rm n}=-\int_{-4t}^{\varepsilon_F}\rho\,\varepsilon\,d\varepsilon.$$

Requiring the same density in the Fermi sea gives $\varepsilon_F$ = −97.9 meV.

**Underdoped model.** Bound pairs condense as in result D, with assumed $U$ = 4 eV and $n$ = 0.9. Then $J$ = 62.5 meV, and (16) gives the weights.

In both models $W_0=C\kappa_{\rm sc}$ and $M=C\kappa_{\rm n}$, and the zero-temperature penetration depth follows from $\lambda^2=\hbar^2d/(\mu_0e^2\kappa_{\rm sc})$.

| Quantity | Overdoped model | Underdoped model |
|---|---|---|
| Electrons per site $n$ | 0.813 | 0.900 |
| Missing area $M/C$ (meV) | 198.55 | 30.94 |
| Superfluid weight $W_0/C$ (meV) | 197.76 | 61.88 |
| Change of the sum $\Delta W/C$ (meV) | -0.80 | 30.94 |
| $\Delta\langle K\rangle/N$ (meV) | 1.59 | -61.88 |
| $M/W_0$ | 1.0040 | 0.5000 |
| $\lambda$ (nm) | 90.3 | 162 |

In the overdoped model the missing area exceeds the superfluid weight by less than one percent, and the kinetic energy rises on condensation. In the underdoped model the missing area supplies half of the superfluid weight. The other half comes from a fall in kinetic energy of 61.9 meV per site, twice the condensation energy $E_c$ = 30.9 meV.